Why Screened Exchange Widens a Correlated Band and Local Dynamics Narrows It

Q: My photoemission bands are narrower than the calculated one-electron bands. A DMFT calculation with a fitted on-site repulsion reproduces the slope at the Fermi level. Why would I want an exchange term that makes the band wider again?

A: Because the slope is a product of two different effects, and a fit to their product does not determine either one. A model with both effects shows this. Take one orbital per site on a square lattice, at half filling, without magnetic or charge order:

H = −t Σ_⟨ij⟩σ (c†_iσ c_jσ + c†_jσ c_iσ) + U Σ_i (n_i↑ − ½)(n_i↓ − ½) + V Σ_⟨ij⟩ (n_i − 1)(n_j − 1)

Here t > 0, n_i counts both spins, and ⟨ij⟩ runs over nearest-neighbour bonds. The lattice constant, ħ and k_B are 1. The bare band is ε_k = −2t(cos k_x + cos k_y), with width 8t. The interaction is written so that the chemical potential is zero and the average electrostatic shifts cancel.

Q: What does V do to the hopping? A repulsion between densities does not look like a hopping term.

A: The fermion algebra turns it into one. For one spin and two different sites, define A = c†_i c_j. Then

A A† = c†_i c_j c†_j c_i = n_i(1 − n_j)

n_i n_j = n_i − A A†

In mean field, write A = P + δA with P = ⟨c†_i c_j⟩, which is real here, and drop δA δA†:

−A A† → −P(A + A†) + P²

The remaining mean-field pairings contain averages on a single site. Together with the n_i term they give the electrostatic shifts, which cancel at half filling. Adding the exchange part to the kinetic energy gives

−t(A + A†) − VP(A + A†) = −(t + VP)(A + A†)

So t becomes t + VP, and the band widens if V and P are both positive.

Q: Is P positive, or is that a choice of phase?

A: Given the sign of the hopping, it follows from filling the low-energy states. By the symmetry between x and y,

P = (1/N) Σ_k f(ε_k) cos k_x = −(1/4t) ⟨f(ε) ε⟩_k

where f is the Fermi function and ⟨…⟩_k is the mean over the zone. Shifting k by (π,π) changes ε into −ε, so I can average the two contributions. Since f(ε) − f(−ε) = −tanh(ε/2T),

P = (1/8t) ⟨ε tanh(ε/2T)⟩_k > 0

Occupied states are mostly in phase on neighbouring sites. If you reverse the sign of t, P reverses too, and the magnitude of the hopping still grows. At high temperature tanh(ε/2T) → ε/2T, and ⟨ε²⟩_k = 4t², so P → t/(4T). The widening fades as thermal occupation removes the phase preference.

Q: That was mean field. Does anything survive in the interacting system?

A: The same expression is the high-frequency limit of the exact self-energy, with the exact P. At large complex frequency z, with h the hopping matrix,

G = (z − h − Σ)⁻¹ = 1/z + (h + Σ_∞)/z² + …

The equation of motion gives the coefficient of 1/z² as ⟨{[c_i, H], c†_j}⟩. For the V term, [c_i, n_i] = c_i, so the commutator is V Σ_j c_i(n_j − 1), summed over neighbours j. For one such neighbour and equal spin,

{c_i n_j, c†_j} = c_i n_j c†_j + c†_j c_i n_j = c_i(n_j c†_j − c†_j n_j) = c_i c†_j = −c†_j c_i

The constant −1 contributes nothing because {c_i, c†_j} = 0. The average gives Σ₁(∞) = −VP, where the subscript 1 means the nearest-neighbour element. The U term gives no such element, because its commutator contains operators of site i alone.

Exact diagonalization of a four-site ring with U = 5t, V = t and T = 0.1t tests this. It gives −VP = −0.1998t, and Σ₁ at a very high frequency agrees to the fourth decimal.

Q: But electrons screen V. Should I not replace it by a much smaller static interaction?

A: Screening must enter, but its frequency dependence matters. In the GW approximation the bare interaction is v_q = U + 2V(cos q_x + cos q_y), and

W_q(iν) = v_q + v_q Π_q(iν) W_q(iν)

W_q(iν) = v_q / [1 − v_q Π_q(iν)]

The polarization Π is the particle-hole bubble, including a factor 2 for spin. At ν = 0 it is negative, so a positive v_q is reduced. At large ν the charge cannot follow, Π → 0, and the neighbour element W₁ returns to V. The corresponding self-energy is

Σ₁(iω) = −T Σ_ν W₁(iν) g₁(iω − iν)

where g₁ is the neighbour element of the bare Green function. I can find its sign explicitly:

g₁(iω) = ⟨cos k_x/(iω − ε)⟩_k = −⟨cos k_x (iω + ε)/(ω² + ε²)⟩_k

The term with iω vanishes, because cos k_x changes sign when k shifts by (π,π) while ε² does not. In the other term, the x–y average replaces cos k_x by −ε/(4t):

g₁(iω) = (1/4t) ⟨ε²/(ω² + ε²)⟩_k > 0

Its frequency sum is P, since T Σ_ω ε²/(ω² + ε²) = (ε/2) tanh(ε/2T). Define the relative hopping increase at frequency ω by x = −Σ₁(iω)/t. It is then P/t times a weighted average of W₁:

min(W₁) P/t ≤ x ≤ max(W₁) P/t

If W₁ is positive at all ν, GW exchange increases the neighbour hopping at every Matsubara frequency. An attractive W₁ could do the reverse. I use this below for the band near the Fermi level. It does not fix the shift of the band edges, which depends on the self-energy at their own real energies and on its more distant elements.

Q: Where in that range does the answer fall?

A: For U = 5t, V = t and T = 0.1t, the bare band gives P = 0.202. The static screened interaction is W₁(0) = 0.124t, while the largest W₁ is about 1.00t. At the first fermionic Matsubara frequency, ω₀ = πT = 0.314t, the three possible estimates are:

static W₁(0): 1 + 0.124 × 0.202 = 1.025
dynamic GW: 1 + x = 1.119
bare exchange: 1 + 1 × 0.202 = 1.202

The effective interaction in the dynamic result is 0.119t/0.202 = 0.59t. It lies well above the static value because the weight g₁ extends over frequencies comparable with the band energies, where screening is incomplete. Here "screened exchange" must therefore mean the dynamic nonlocal GW term; inserting W₁(0) would miss most of the hopping increase that GW gives.

Q: Now the opposite effect. Why must local dynamics flatten the band near the Fermi level?

A: A local self-energy describes an electron that temporarily turns into more complicated local configurations. Causality requires a non-negative weight s(E) for them. At half filling s(E) = s(−E) and the constant part vanishes, so

Σ_loc(z) = ∫ dE s(E)/(z − E)

On the imaginary axis, 1/(iω − E) = −(iω + E)/(ω² + E²). The term in E cancels by symmetry, leaving

Im Σ_loc(iω) = −ω ∫ dE s(E)/(ω² + E²)

I use the first-frequency estimate of the quasiparticle factor,

Z = 1/[1 − Im Σ_loc(iω₀)/ω₀] = 1/[1 + ∫ dE s(E)/(ω₀² + E²)] < 1

In a Fermi liquid at low temperature this tends to the usual quasiparticle weight. At finite temperature it is a practical measure, since the states also have a lifetime.

Q: Can you show the narrowing as a level diagram rather than an integral?

A: Let one band state of energy ε couple with strength r to hidden levels at +p and −p. With amplitudes a, b and d,

E a = ε a + r b + r d
E b = r a + p b
E d = r a − p d

The last two equations give b = r a/(E − p) and d = r a/(E + p). Inserting them in the first,

E = ε + r²/(E − p) + r²/(E + p) = ε − 2r²E/(p² − E²)

For 0 < E < p the last term is negative, so the state is pushed down towards the Fermi level. For negative E it is pushed up. Near zero,

E(1 + 2r²/p²) = ε, so E = Zε with Z = 1/(1 + 2r²/p²)

The eigenvalues of this three-level matrix test the slope formula. The hidden levels represent the incoherent part of the spectrum. Near the Fermi level it takes the missing weight 1 − Z.

Further out it takes more. With r = 1.77t and p = 2.71t, a state at ε = 4t gives levels at −3.18t, 1.68t and 5.50t, with weights 0.07, 0.24 and 0.69. The inner level is pulled in, but most of the weight has moved outward. The narrowing therefore concerns the quasiparticle branch, not the whole spectrum.

I would not use two such levels for a quantitative bandwidth here. When they are fitted to the DMFT self-energy at the first frequency and in the high-frequency tail, the largest error in between is about 52% of that self-energy. They explain why the quasiparticle branch is compressed, not where the measured band edge lies.

Q: So exchange changes the momentum dependence and local dynamics changes the frequency dependence. How do the two meet in one slope?

A: Near a Fermi-level crossing, expand the real-frequency self-energy to first order:

Σ(k,z) ≈ (M − 1)ε_k + (1 − 1/Z)z

This defines the momentum factor M and the frequency factor Z. The quasiparticle condition z = ε_k + Σ(k,z) becomes

z = ε_k + (M − 1)ε_k + z − z/Z

z/Z = M ε_k

z = Z M ε_k

A local self-energy has M = 1, so it cannot supply the exchange slope. Static exchange has Z = 1, so it cannot transfer weight to incoherent states. This is the sense in which both are needed.

GW+DMFT combines them as

Σ(k,iω) = Σ_imp(iω) + Σ_GW(k,iω) − (1/N) Σ_q Σ_GW(q,iω)

The last term removes the local part of GW, since the impurity problem already treats local correlation. Without it, the local part would be counted twice.

Q: Could I calculate M and Z separately and multiply them?

A: That misses a feedback. I solve the impurity by iterated perturbation theory, which is second order in U and self-consistent with the lattice. With the bare band it gives Z = 0.544. The naive product with the exchange factor is 1.119 × 0.544 = 0.609.

But the electron now moves in a wider band, so the same U is relatively weaker. Repeating DMFT with the hopping multiplied by 1.119 gives Z = 0.599. The combined factor is 1.1194 × 0.5990 = 0.671, about 10% above the naive product.

A weak-coupling estimate shows the origin. The second-order self-energy gives 1/Z − 1 proportional to (U/t)² if its temperature dependence is neglected. Widening divides this quantity by 1.119²:

1/0.544 − 1 = 0.84
0.84/1.119² = 0.67
Z ≈ 1/(1 + 0.67) = 0.60

This agrees with the repeated calculation at this parameter point. It does not establish the same scaling at strong coupling.

Q: That used static exchange with the GW value. What happens with the full momentum- and frequency-dependent GW term?

A: I evaluate the slope at the nodal point (π/2,π/2), where the bare band crosses the Fermi level. I estimate the real-frequency factors from the self-energy at the first Matsubara frequency: M from a finite difference of its real part between the mesh points on either side of the node, Z from its imaginary part. The table gives M, the nodal Z and their product.

V = 0: M = 1.041, Z = 0.562, ZM = 0.585
V = 0.5t: M = 1.087, Z = 0.584, ZM = 0.635
V = t: M = 1.137, Z = 0.605, ZM = 0.688

At V = t the nodal M exceeds the nearest-neighbour factor 1.119 because GW also generates hopping between more distant sites. Compared with local DMFT alone, the slope factor rises from 0.544 to 0.688. At this point the band is still flatter than the bare one, but less so.

Q: There is a widening even at V = 0. Where does exchange come from if there is no intersite interaction?

A: There is no static intersite exchange in that case. But Π_q depends on momentum, so W_q = U/(1 − UΠ_q) does too. Its Fourier transform has elements between sites, and these produce the 4% increase in M.

That part deserves caution. At second order in U, the GW bubble contains both spins, while the Hubbard repulsion couples opposite spins. The exact second-order term has one spin in the bubble, so the nonlocal GW contribution is twice too large at that order. Taking the change from V = 0 to V = t removes this pure-U error, but not all of the problem. The mixed terms, proportional to UV, are also twice too large at second order, again because U couples only opposite spins. They reduce the exchange from V, so GW overestimates this part of the screening. The increase of M with V is therefore a GW estimate, not a precise measure of the effect of V.

Q: Could the exchange win, so that the correlated band becomes wider than the bare band?

A: In principle its slope at the Fermi level could exceed the bare one. With static exchange the condition is Z(1 + x) > 1, where Z is recalculated for the wider band. Let s = 1 + x and use the weak-coupling estimate above:

Z ≈ 1/(1 + 0.84/s²)

s/(1 + 0.84/s²) > 1

Multiplying by the positive denominator and then by s² gives

s³ > s² + 0.84

which requires s larger than about 1.42. Even with unscreened exchange, x = VP/t, this means V ≈ 0.42t/0.202 ≈ 2.1t. However, v_q at (π,π) is U − 4V, which becomes negative above V = 1.25t. The bare interaction then favours alternating charge, and the assumed uniform state becomes doubtful. So this estimate gives no net increase of the slope at U = 5t within the range where v_q stays repulsive. At smaller U the local narrowing weakens, and the balance can change.

Q: Back to my fitted DMFT calculation. What goes wrong if I leave the exchange out and adjust U?

A: Suppose the measured slope factor were 0.688, from the full calculation with U = 5t. A local fit would assign all of it to Z. Using the same second-order scaling,

1/0.688 − 1 = 0.45

U_fit ≈ 5t × √(0.45/0.84) ≈ 3.7t

You would match the slope with too small a repulsion. You would also infer a quasiparticle weight of 0.69 instead of 0.605, and hence too little incoherent weight. The slope by itself cannot reveal the mistake. An independent estimate of the interaction, or of the weight outside the quasiparticle band, can.

The starting hopping matters as well. If it comes from a density-functional band, that band already contains an exchange-correlation potential. This must be removed before GW exchange is added, or the one-electron part is not consistently defined.

Q: How far would you trust 0.688 as a number?

A: As a result for this approximation it is stable with respect to the momentum mesh: a 32 × 32 mesh gives 0.686 and the 48 × 48 mesh 0.688. The impurity solver was tested on a small impurity with three bath levels. It gave Z = 0.683, against 0.678 from exact diagonalization. That supports the solver at U = 5t for this small discrete bath; it does not test a continuous metallic bath or other interaction strengths.

The larger uncertainty is the impurity interaction. I kept it at U, although V lets neighbouring charge screen it. As a trial, reducing it to U − V while leaving the GW term unchanged raises the slope factor to 0.800. That change, 0.11, is comparable with the increase of 0.14 from local DMFT to the full result. A quantitative material calculation therefore needs a consistent local interaction as well as nonlocal exchange.

In a downfolded model, this interaction is also frequency dependent, because the removed bands screen it. If the resulting local self-energy is causal and particle-hole symmetric, the argument for Z < 1 still applies, but its value changes. The present calculation also uses the bare Green function in W and omits nonlocal spin fluctuations beyond GW. These can alter both M and Z, and here they matter. In mean field the uniform state is unstable to alternating spins when Uχ₀ > 1, with χ₀ = ⟨tanh(ε/2T)/(2ε)⟩_k. At U = 5t and T = 0.1t this product is about 3.4 for the bare band, and about 3.0 if the hopping is raised by the bare exchange factor 1.202. The uniform metal is thus an imposed reference state that isolates the two effects, not a prediction for the half-filled square lattice at this point.

Q: Does the exact four-site ring give a check on the metallic Z too?

A: No. Its local first-frequency factor is 0.055, far below the lattice values. It obeys the causal bound Z < 1, but a four-site ring has discrete levels and no metallic continuum, so I do not read that factor as a quasiparticle weight. The ring checks the exchange limit and the sign of the local effect; it does not validate the slope of the infinite lattice. The remaining values are in the numerical output below.

Computed values

```
Inputs: t=1.0, U=5.0 t, V=1.0 t, T=0.1 t
Momentum mesh: 48 x 48
First Matsubara frequency: 0.3142 t
Exact ring bond order P: 0.19983
Exact ring high-frequency Sigma_1: -0.19984 t
Exact ring -V*P: -0.19983 t
Exact ring local Z: 0.0546
Test impurity Z, exact: 0.6777
Test impurity Z, IPT: 0.6833
Lattice bond order P: 0.20170
Static screened neighbour W1(0): 0.1243 t
Minimum W1(i nu): 0.1243 t
Maximum W1(i nu): 0.9995 t
Hopping factor, bare exchange: 1.2017
Hopping factor, static W1: 1.0251
Hopping factor, dynamic GW: 1.1194
Same factor, direct frequency sum: 1.1194
Local dynamics only, Z: 0.5439
Naive product of separate factors: 0.6088
Z recalculated in widened band: 0.5990
Coupled static-exchange factor: 0.6706
Bare full bandwidth: 8.0000 t
Exchange-only full bandwidth: 8.9551 t
Two-pole bandwidth, local only: 3.3613 t
Two-pole bandwidth, both: 4.0449 t
Hidden pole, local only: 2.7117 t
Hidden pole, both: 3.0395 t
Two-pole max fit error, local: 51.82 %
Two-pole max fit error, both: 54.67 %
Full GW+DMFT at node; factors are dimensionless:
V=0.0 t: momentum=1.0405, Z_loc=0.5677, Z_node=0.5621, total=0.5849
V=0.5 t: momentum=1.0872, Z_loc=0.5913, Z_node=0.5838, total=0.6347
V=1.0 t: momentum=1.1368, Z_loc=0.6145, Z_node=0.6050, total=0.6877
Full factor on 32 x 32 mesh: 0.6856
Full factor with impurity U-V: 0.7996
```
